# Optimal multi-harmonic waveform for the DC self-bias

**Task.** A capacitively coupled discharge is driven by $N$ consecutive harmonics whose amplitudes add up to a fixed voltage $\phi_{\rm tot}$. Find the amplitudes and phases that give the most negative DC self-bias, and the value of that bias.

## 1. Premises and conventions

- **Drive.** The voltage applied to the powered electrode is
$$\phi(x)=\sum_{k=1}^{N}\phi_k\cos(kx+\theta_k),\qquad x=2\pi f t,\quad \phi_k\ge 0,\quad \sum_{k=1}^{N}\phi_k=\phi_{\rm tot}>0 .$$
Here $f$ is the fundamental frequency. The waveform has zero mean.
- **Bias.** A blocking capacitor adds a constant voltage $\eta$. The powered electrode is at $\phi+\eta$ relative to the grounded one. A negative $\eta$ means that the powered electrode is on average negative.
- **Bulk.** The plasma bulk is quasineutral and carries no voltage drop.
- **Sheaths.** Both sheaths are planar. Each contains singly charged positive ions of uniform density, constant in time, and no electrons. The field vanishes at the sheath edge. Densities and electrode areas are $n_p,A_p$ (powered) and $n_g,A_g$ (grounded).
- **Charge.** The sheath charges satisfy $Q_p+Q_g=Q_{\rm tot}$, with $Q_{\rm tot}$ constant over the period.
- **Collapse.** Each sheath charge falls to zero at least once per period, and the sheath voltage is then zero.
- **Comparison.** The ratios $n_p/n_g$ and $A_p/A_g$ are the same for all waveforms compared.

Write $M=\phi_{\max}$ and $m=-\phi_{\min}$. Both are positive, because $\phi$ has zero mean and is not identically zero.

## 2. From the sheaths to the bias

**Sheath voltage.** Let $z$ run from the sheath edge to the electrode, and let the sheath width be $s$. Gauss's law with $E(0)=0$ gives $E=enz/\varepsilon_0$, directed towards the electrode. The bulk is therefore positive relative to the electrode by
$$V=\int_0^s\frac{enz}{\varepsilon_0}\,dz=\frac{ens^2}{2\varepsilon_0}=\frac{Q^2}{2e\varepsilon_0 nA^2},\qquad Q=enAs .$$

**Voltage balance.** The bulk lies $V_g\ge0$ above ground and $V_p\ge0$ above the powered electrode, so
$$\phi+\eta=V_g-V_p .$$

**Extremes.** Put $Q_p=Q$ and $Q_g=Q_{\rm tot}-Q$ with $0\le Q\le Q_{\rm tot}$. As $Q$ grows, $V_p$ grows and $V_g$ falls. The right-hand side is thus strictly decreasing in $Q$. By the collapse premise, both ends of the interval are reached:

- $Q=0$: the powered sheath is collapsed, the grounded one has its peak voltage $\hat V_g$, and $\phi=M$.
- $Q=Q_{\rm tot}$: the grounded sheath is collapsed, the powered one has its peak voltage $\hat V_p$, and $\phi=-m$.

Hence
$$M+\eta=\hat V_g,\qquad -m+\eta=-\hat V_p .$$

**Symmetry parameter.** Both peak voltages belong to the same charge $Q_{\rm tot}$, so
$$\varepsilon\equiv\frac{\hat V_g}{\hat V_p}=\frac{n_pA_p^2}{n_gA_g^2}.$$
This $\varepsilon$ is dimensionless and is fixed by the comparison premise.

**Bias.** Insert $\hat V_g=\varepsilon\hat V_p$:
$$M+\eta=\varepsilon(m-\eta)\quad\Longrightarrow\quad \boxed{\;\eta=-\frac{M-\varepsilon m}{1+\varepsilon}\;}$$

For $\varepsilon=1$ the bias is $-(M-m)/2$. A symmetric discharge then acquires a bias if and only if the positive and negative extremes of the waveform differ in magnitude.

At fixed $\varepsilon$ the bias is the more negative, the larger $M$ and the smaller $m$.

## 3. Upper bound on the bias

Take $0<\varepsilon<N$ and look for the largest $-\eta$.

**Step 1: sampling.** Let $x_0$ be a point where $\phi(x_0)=M$, and define
$$x_j=x_0+\frac{2\pi j}{N+1},\qquad j=0,1,\dots,N .$$
For $1\le k\le N$ the number $r=e^{2\pi ik/(N+1)}$ differs from 1, while $r^{N+1}=1$. The geometric series gives
$$\sum_{j=0}^{N}r^j=\frac{r^{N+1}-1}{r-1}=0 .$$
Multiply by $e^{i(kx_0+\theta_k)}$ and take the real part. The samples of every harmonic add up to zero, and therefore
$$\sum_{j=0}^{N}\phi(x_j)=0 .$$

**Step 2: extremes.** Separate the term $j=0$ and use $\phi(x_j)\ge-m$ in the other $N$ terms:
$$M=-\sum_{j=1}^{N}\phi(x_j)\le Nm .$$
A waveform with $N$ harmonics thus has a negative extreme of at least $M/N$ in magnitude.

**Step 3: amplitude limit.** Each cosine is at most 1, so $M\le\sum_k\phi_k=\phi_{\rm tot}$.

**Step 4: combination.** Since $\varepsilon>0$, Step 2 gives the first inequality below. Since $1-\varepsilon/N>0$, Step 3 gives the second:
$$-\eta=\frac{M-\varepsilon m}{1+\varepsilon}\le\frac{M(1-\varepsilon/N)}{1+\varepsilon}\le\frac{N-\varepsilon}{N(1+\varepsilon)}\,\phi_{\rm tot}.$$

**Other sign.** For $\varepsilon=1$, replacing $\phi$ by $-\phi$ exchanges $M$ and $m$ and reverses $\eta$. The inverted waveform is in the same class, so the bound then holds for $|\eta|$.

## 4. What equality requires

Equality in Step 4 demands $M=\phi_{\rm tot}$ and $m=M/N$. These two conditions determine the waveform.

**Phases.** $M=\phi_{\rm tot}$ means $\sum_k\phi_k\cos(kx_0+\theta_k)=\sum_k\phi_k$. Every harmonic with $\phi_k>0$ must have its cosine equal to 1 at $x_0$. Choose the time origin such that $x_0=0$. Then all $\theta_k$ can be set to zero: the harmonics are in phase.

**Sample values.** $M=Nm$ requires equality in each term of Step 2:
$$\phi(x_0)=Nm,\qquad \phi(x_j)=-m\quad(j=1,\dots,N).$$
All $N+1$ points are extremes of a smooth function, so $\phi'(x_j)=0$ for $j=0,\dots,N$.

**Orthogonality on the grid.** Now $x_j=2\pi j/(N+1)$. For $1\le k,l\le N$ the difference $k-l$ is a multiple of $N+1$ only if $k=l$, and the sum $k+l$ only if $k+l=N+1$. The product formulas for cosines and sines, with the geometric series of Step 1, give
$$\sum_{j=0}^{N}\cos kx_j\cos lx_j=\frac{N+1}{2}\left(\delta_{k,l}+\delta_{k+l,N+1}\right),$$
$$\sum_{j=0}^{N}\sin kx_j\sin lx_j=\frac{N+1}{2}\left(\delta_{k,l}-\delta_{k+l,N+1}\right).$$

**First relation.** Multiply $\phi(x_j)$ by $\cos lx_j$ and sum over $j$. The series side is $\tfrac{N+1}{2}(\phi_l+\phi_{N+1-l})$. For the sample side use $\sum_{j=1}^{N}\cos lx_j=-1$:
$$Nm-m\sum_{j=1}^{N}\cos lx_j=(N+1)m .$$
Therefore
$$\phi_l+\phi_{N+1-l}=2m .$$

**Second relation.** The slopes are $\phi'(x_j)=-\sum_k k\phi_k\sin kx_j=0$. Multiply by $\sin lx_j$ and sum over $j$:
$$l\,\phi_l=(N+1-l)\,\phi_{N+1-l}.$$

**Solution.** Substitute $\phi_{N+1-l}=2m-\phi_l$ in the second relation:
$$l\phi_l=(N+1-l)(2m-\phi_l)\quad\Longrightarrow\quad(N+1)\phi_l=2m(N+1-l).$$
With $m=\phi_{\rm tot}/N$ and $l$ renamed $k$,
$$\boxed{\;\phi_k=\frac{2(N-k+1)}{N(N+1)}\,\phi_{\rm tot},\qquad \theta_k=0\;}$$

The amplitudes fall linearly with $k$. They have the required total, because $\sum_{k=1}^{N}(N-k+1)=N(N+1)/2$. Up to a shift of the time origin, no other waveform can reach the bound.

## 5. The waveform reaches the bound

Section 4 gives necessary conditions. It remains to show that the extremes of this waveform are $\phi_{\rm tot}$ and $-\phi_{\rm tot}/N$ over the whole period, not just on the grid.

**Closed form.** Define
$$S(x)=\left|\sum_{n=0}^{N}e^{inx}\right|^2=\sum_{n,n'=0}^{N}e^{i(n-n')x}.$$
The difference $n-n'=0$ occurs $N+1$ times. Each of the differences $+k$ and $-k$ occurs $N+1-k$ times. Hence
$$S(x)=(N+1)+2\sum_{k=1}^{N}(N+1-k)\cos kx .$$
Summing the geometric series first gives
$$S(x)=\frac{\sin^2[(N+1)x/2]}{\sin^2(x/2)},$$
with the limiting value $(N+1)^2$ at $x=0$. The function $S/(N+1)$ is the Fejér kernel. Comparison with the amplitudes shows that
$$\phi(x)=\frac{\phi_{\rm tot}}{N(N+1)}\left[S(x)-(N+1)\right].$$
The optimal waveform is a Fejér kernel, scaled and shifted down to zero mean.

**Maximum.** A sum of $N+1$ unit phasors has modulus at most $N+1$, reached when $e^{ix}=1$ and at no other phase. So $S_{\max}=(N+1)^2$ and
$$M=\frac{\phi_{\rm tot}}{N(N+1)}\,(N+1)N=\phi_{\rm tot}.$$

**Minimum.** $S\ge0$, with zeros at $x=2\pi j/(N+1)$, $j=1,\dots,N$. So
$$m=\frac{\phi_{\rm tot}}{N(N+1)}\,(N+1)=\frac{\phi_{\rm tot}}{N}.$$

**Result.** Both equality conditions are met:
$$\boxed{\;\eta=-\frac{N-\varepsilon}{N(1+\varepsilon)}\,\phi_{\rm tot},\qquad \eta\big|_{\varepsilon=1}=-\frac{N-1}{2N}\,\phi_{\rm tot}\;}$$

For $\varepsilon=1$ the ratio $|\eta|/\phi_{\rm tot}$ is 0 for $N=1$, $1/4$ for $N=2$ and $1/3$ for $N=3$. It increases with $N$ and tends to $1/2$.

## 6. Mean sheath voltages for $\varepsilon=1$

Take equal areas and equal ion densities. Both sheaths then have the same peak voltage
$$\hat V=M+\eta=\frac{N+1}{2N}\,\phi_{\rm tot}.$$

With $q=Q/Q_{\rm tot}$ the quadratic sheath law gives $V_p=\hat Vq^2$ and $V_g=\hat V(1-q)^2$. The voltage balance becomes linear in $q$:
$$\phi+\eta=\hat V\left[(1-q)^2-q^2\right]=\hat V(1-2q).$$
Insert the optimal waveform:
$$\frac{\phi+\eta}{\hat V}=\frac{2S}{(N+1)^2}-1\quad\Longrightarrow\quad 1-q=\frac{S}{(N+1)^2}.$$
The grounded sheath collapses at the $N$ zeros of $S$, and the powered sheath once per period, at the maximum of $S$.

**Averages.** The mean square of a cosine series is the square of its constant term plus half the sum of its squared amplitudes:
$$\langle S^2\rangle=(N+1)^2+2\sum_{k=1}^{N}(N+1-k)^2=\frac{(N+1)(2N^2+4N+3)}{3}.$$
Therefore
$$\langle V_g\rangle=\hat V\,\frac{\langle S^2\rangle}{(N+1)^4}=\hat V\,\frac{2N^2+4N+3}{3(N+1)^3}.$$
Averaging the voltage balance with $\langle\phi\rangle=0$ gives
$$\langle V_p\rangle=\langle V_g\rangle-\eta .$$
The peak sheath voltages are equal. The bias is the difference between the mean ones.

## 7. Numerical illustration: three harmonics in H$_2$

**Conditions.** The gas is H$_2$ at 50 Pa, the fundamental frequency is 13.56 MHz, and $N=3$. The model discharge has an assumed total amplitude $\phi_{\rm tot}=$ 240 V and is assumed symmetric, $\varepsilon=1$, with equal areas and equal ion densities. Under the premises of Section 1 the pressure does not enter the voltages, and the frequency sets the time scale alone.

**Amplitudes.** The weights are in the ratio $3:2:1$.

| $k$ | frequency (MHz) | $\phi_k$ (V) |
|---|---|---|
| 1 | 13.56 | 120 |
| 2 | 27.12 | 80.0 |
| 3 | 40.68 | 40.0 |

**Extremes.** With $u=\cos x$ the waveform is
$$\phi=\frac{\phi_{\rm tot}}{3}\left[2u^2(1+u)-1\right].$$
Since $1+u\ge0$, the minimum is $-\phi_{\rm tot}/3=$ −80.0 V, reached at $u=0$ and $u=-1$. These phases are one quarter, one half and three quarters of the period of 73.7 ns. The maximum is 240 V, at $u=1$.

**Bias.**
$$\eta=-\frac{M-m}{2}=-\frac{\phi_{\rm tot}}{3},$$
which is −80.0 V.

**Sheaths.** Each sheath has a peak voltage of 160 V. The mean voltage is 108 V across the powered sheath and 27.5 V across the grounded one.

**Comparison with equal amplitudes.** Three in-phase harmonics of amplitude $\phi_{\rm tot}/3$ give
$$\phi=\frac{\phi_{\rm tot}}{3}(2u+1)(2u^2-1),$$
again with maximum $\phi_{\rm tot}$. Setting the derivative with respect to $u$ to zero yields $6u^2+2u-1=0$. The root $u=(\sqrt7-1)/6$ is the local minimum, with $\phi=$ −105 V. This lies below the value at the end point $u=-1$, which is $-\phi_{\rm tot}/3$. The bias is then −67.4 V, smaller in magnitude than the −80.0 V obtained with the same total amplitude and the optimal weights.